# Direct and indirect relativistic effects on gold's 6s and 5d orbitals: a numerical check

```python
"""Gold atom, Dirac-Slater versus Schroedinger-Slater (point nucleus, exchange only).
Splits relativistic changes of 6s and 5d into direct (kinematics, frozen potential) and
indirect (potential change) parts. Tests: Dirac-Coulomb levels, Hartree solver, virial
theorems, ODE shooting, Hellmann-Feynman integrals in 1/c^2 and in the potential,
outer-region Schroedinger form, large-c limit."""
import numpy as np
from scipy.constants import alpha, physical_constants as pc
from scipy.linalg import eigh
from scipy.interpolate import CubicSpline
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

C0, Z = 1 / alpha, 79
EV = pc["Hartree energy in eV"][0]
ANG = pc["Bohr radius"][0] * 1e10
x = np.linspace(np.log(1e-9), np.log(60.0), 1200)
r = np.exp(x)
w = r * (x[1] - x[0])                      # quadrature weights for dr
OCC = {-1: [2, 2, 2, 2, 2, 1], 1: [2] * 4, -2: [4] * 4, 2: [4] * 3, -3: [6] * 3, 3: [6], -4: [8]}
NAME = {-1: "s1/2", 1: "p1/2", -2: "p3/2", 2: "d3/2", -3: "d5/2", 3: "f5/2", -4: "f7/2"}
AMAX, RATIO, AMIN = [1e10, 1e10, 1e6, 1e5], 1.7, 0.005
lof = lambda k: k if k > 0 else -k - 1

BAS = {}
for k in OCC:                              # G large basis, DG = (d/dr+k/r)G, F small basis
    l = lof(k)
    a = AMIN * RATIO ** np.arange(int(np.log(AMAX[l] / AMIN) / np.log(RATIO)) + 2)[:, None]
    e = np.where(a * r**2 < 150, np.exp(-np.minimum(a * r**2, 150)), 0.0)
    G, DG = r**(l + 1) * e, ((l + 1 + k) * r**l - 2 * a * r**(l + 2)) * e
    nrm = np.sqrt(G**2 @ w)[:, None]
    G, DG = G / nrm, DG / nrm
    F = DG / np.sqrt(DG**2 @ w)[:, None]
    BAS[k] = (G, DG, F, (G * w) @ G.T, (F * w) @ F.T, (DG * w) @ F.T, 0.5 * (DG * w) @ DG.T)

def solve(k, V, c, nst):
    """Lowest nst bound states as (eps, P, Q, DP); c=None is the Schroedinger limit."""
    G, DG, F, SL, SS, M, T = BAS[k]
    n = len(G)
    VL = (G * (w * V)) @ G.T
    if c is None:
        H, S = T + VL, SL
        mu, v = eigh(S, H + Z * Z * S)     # shift-invert form keeps low levels accurate
        ev, v = 1 / mu[::-1][:nst] - Z * Z, v[:, ::-1][:, :nst]
    else:
        H = np.block([[VL, c * M], [c * M.T, (F * (w * V)) @ F.T - 2 * c * c * SS]])
        S = np.block([[SL, 0 * SL], [0 * SL, SS]])
        ev, v = eigh(H, S)
        ev, v = ev[n:n + nst], v[:, n:n + nst]
    d = 1 / np.sqrt(abs(np.diag(H)) + 1)
    out = []
    for i in range(nst):                   # one scaled inverse-iteration step removes round-off
        A = H - (ev[i] - 1e-8 * (1 + abs(ev[i]))) * S
        y = d * np.linalg.solve(A * d[:, None] * d, d * (S @ v[:, i]))
        y /= np.sqrt(y @ S @ y)
        Q = 0 * r if c is None else y[n:] @ F
        out.append((y @ H @ y, y[:n] @ G, Q, y[:n] @ DG))
    return out

cum = lambda f: CubicSpline(x, f * r).antiderivative()(x)      # int_0^r f dr
dens = lambda o: o[1]**2 + o[2]**2
rad = lambda o: w @ (r * dens(o))
vx = lambda rho: -np.cbrt(3 * rho / (4 * np.pi**2 * r**2))
def hartree(rho):
    outer = cum(rho / r)
    return cum(rho) / r + outer[-1] - outer

def scf(c, U):
    """U = r*(V_H+v_x); returns total potential, orbitals, density, energy, iterations."""
    X, R, wt = [], [], np.exp(-r / 10)
    for it in range(1, 81):
        orb = {k: solve(k, (U - Z) / r, c, len(OCC[k])) for k in OCC}
        rho = sum(f * dens(o) for k in OCC for f, o in zip(OCC[k], orb[k]))
        vh, ve = hartree(rho), vx(rho)
        res = r * (vh + ve) - U
        if abs(res * wt).max() < 1e-7:
            esum = sum(f * o[0] for k in OCC for f, o in zip(OCC[k], orb[k]))
            return vh + ve - Z / r, orb, rho, esum - w @ (rho * (vh / 2 + ve / 4)), it
        X, R = (X + [U])[-8:], (R + [res])[-8:]
        if it > 3:
            dX, dR = np.diff(X, axis=0), np.diff(R, axis=0)
            g = np.linalg.lstsq((dR * wt).T, res * wt, rcond=1e-12)[0]
            U = U + 0.4 * res - (dX + 0.4 * dR).T @ g
        else:
            U = U + 0.3 * res
    raise AssertionError("SCF not converged")

gam = lambda k, c=C0: np.sqrt(k * k - (Z / c)**2)
print(f"c0 = {C0:.6f} au, Z = {Z}, Z/c0 = {Z/C0:.5f}, 2c0^2 = {2*C0**2:.1f} Ha")
print(f"1 Ha = {EV:.6f} eV, 1 bohr = {ANG:.6f} A")
print("gamma, |k|-gamma: " + "; ".join(f"|k|={k}: {gam(k):.4f}, {k-gam(k):.4f}" for k in (1, 2, 3)))
print(f"basis ratio {RATIO}, min exp {AMIN}, sizes s,p,d,f {[len(BAS[k][0]) for k in (-1,-2,-3,-4)]}; grid 1200 pts, 1e-9..60 bohr")

# bare nucleus: exact Dirac levels and the 1/c^2 term
errE = err1 = 0
for k in OCC:
    l = lof(k)
    m = max(3 - l, 1)
    for i, (od, os_) in enumerate(zip(solve(k, -Z / r, C0, m), solve(k, -Z / r, None, m))):
        n = l + 1 + i
        ex = C0**2 * ((1 + (Z / C0 / (n - abs(k) + gam(k)))**2)**-0.5 - 1)
        first = -w @ ((os_[0] + Z / r) * os_[3]**2) / (4 * C0**2)
        pauli = -Z**4 / (2 * C0**2 * n**4) * (n / abs(k) - 0.75)
        errE, err1 = max(errE, abs(od[0] / ex - 1)), max(err1, abs(first / pauli - 1))
assert errE < 1e-4 and err1 < 1e-3
r1s = rad(solve(-1, -Z / r, C0, 1)[0])
assert abs(r1s / ((2 * gam(1) + 1) / (2 * Z)) - 1) < 1e-4
print(f"bare nucleus: max rel error levels {errE:.1e}, 1/c^2 term {err1:.1e}")
print(f"bare 1s <r>: Dirac {r1s:.6f}, Schr {1.5/Z:.6f} bohr, ratio {(2*gam(1)+1)/3:.4f}")
sel = r > 1e-3
assert abs(hartree(4 * r**2 * np.exp(-2 * r)) - (1 / r - np.exp(-2 * r) * (1 + 1 / r)))[sel].max() < 1e-6

U0 = np.minimum(Z * (1 - (1 + 0.53625 * r * Z**(1 / 3) / 0.8853)**-2), Z - 1.0)
VS, oS, rhoS, ES, iS = scf(None, U0)
VD, oD, rhoD, ED, iD = scf(C0, r * VS + Z)
CB = 10 * C0
VB, oB, rhoB, EB, iB = scf(CB, r * VS + Z)
TS = sum(f * 0.5 * w @ o[3]**2 for k in OCC for f, o in zip(OCC[k], oS[k]))
QD = -2 * C0**2 * sum(f * w @ o[2]**2 for k in OCC for f, o in zip(OCC[k], oD[k]))
assert abs(ES / TS + 1) < 1e-5 and abs(ED / QD - 1) < 1e-4 and abs(w @ rhoD - Z) < 1e-6
print(f"E_tot: Schr {ES:.3f}, c0 {ED:.3f}, 10c0 {EB:.3f} Ha; iterations {iS},{iD},{iB}")
print(f"virial: -T = {-TS:.3f} Ha (Schr); -2c^2 sum Q^2 = {QD:.3f} Ha (c0)")
for k in (-1, -2, -3, -4):
    print(f"<r> Schr {NAME[k][0]} n={lof(k)+1}.. (bohr): " + " ".join(f"{rad(o):.4f}" for o in oS[k]))
for k in OCC:
    print(f"<r>D/<r>S {NAME[k]} n={lof(k)+1}..: " + " ".join(f"{rad(p)/rad(q):.4f}" for p, q in zip(oD[k], oS[k])))

VAL = {"6s": -1, "5d3/2": 2, "5d5/2": -3}
top = lambda k, V, c: solve(k, V, c, len(OCC[k]))[-1]
four = lambda k, V, c: [top(k, VS, None), top(k, VS, c), top(k, V, None), top(k, V, c)]
T4 = {nm: four(k, VD, C0) for nm, k in VAL.items()}
en = {nm: np.array([o[0] for o in t]) for nm, t in T4.items()}
rr = {nm: np.array([rad(o) for o in t]) for nm, t in T4.items()}
for q in (en, rr):
    q["5d avg"] = 0.4 * q["5d3/2"] + 0.6 * q["5d5/2"]
split = lambda q: [q[1] - q[0], q[3] - q[1], q[3] - q[0], q[3] - q[1] - q[2] + q[0]]
fmt = lambda q, s=1.0, p=4: " ".join(f"{s*u:+.{p}f}" for u in q)
print("A=[S,V_S] B=[D,V_S] C=[S,V_D] E=[D,V_D] | direct B-A, indirect E-B, total, cross")
for lab, q, s, p in (("eps Ha", en, 1, 5), ("eps eV", en, EV, 3), ("<r> bohr", rr, 1, 4), ("<r> A", rr, ANG, 4)):
    for nm in q:
        print(f"{lab} {nm}: {fmt(q[nm], s, p)} | {fmt(split(q[nm]), s, p)}")
print("<r> total change %: " + ", ".join(f"{nm} {100*(q[3]/q[0]-1):+.2f}" for nm, q in rr.items()))
for nm, q in en.items():
    assert split(q)[0] < 0 and (nm == "6s" or split(q)[1] > 0)
assert abs(split(en["6s"])[0]) > abs(split(en["6s"])[1])
assert split(rr["6s"])[0] < 0 and split(rr["6s"])[2] < 0 and split(rr["5d avg"])[0] < 0
assert split(rr["5d avg"])[2] > 0 and split(rr["5d5/2"])[2] > 0
gS, gD = en["6s"][0] - en["5d5/2"][0], en["6s"][3] - en["5d5/2"][3]
print(f"eps(6s)-eps(5d5/2): Schr {gS:.4f} Ha {gS*EV:.3f} eV; c0 {gD:.4f} Ha {gD*EV:.3f} eV")

# direct term: integral over lambda = 1/c^2 of -c^2 int (eps-V) Q^2 dr
tg, wg = np.polynomial.legendre.leggauss(5)
tg, wg = (tg + 1) / 2, wg / 2
idx = np.searchsorted(r, [0.01, 0.1, 0.5])
print("direct integral; fraction of it and probability inside r = 0.01, 0.1, 0.5 bohr")
for nm, k in VAL.items():
    g = 0 * r
    for t, u in zip(tg, wg):
        o = top(k, VS, C0 / np.sqrt(t))
        g = g - (u / t) * (o[0] - VS) * o[2]**2
    tot = w @ g
    assert abs(tot - split(en[nm])[0]) < 1e-5
    print(f"{nm}: {tot:+.5f} Ha (eps<V part {w @ np.maximum(g,0):+.1e}); frac {fmt(cum(g)[idx]/tot,1,3)}; prob {fmt(cum(dens(T4[nm][1]))[idx],1,5)}")

# indirect term: Gauss-law formula shell by shell, integrated along V_S + t dV
GR = {"1s-5s": [(-1, i) for i in range(5)], "p": [(k, i) for k in (1, -2) for i in range(4)],
      "3d4d": [(k, i) for k in (2, -3) for i in range(2)], "4f": [(3, 0), (-4, 0)],
      "5d": [(2, 2), (-3, 2)], "6s": [(-1, 5)]}
dN = {g: cum(sum(OCC[k][i] * (dens(oD[k][i]) - dens(oS[k][i])) for k, i in m)) for g, m in GR.items()}
print("indirect by source (eV): " + " ".join(GR) + " exchange | sum")
for nm, k in VAL.items():
    dm = sum(u * dens(top(k, VS + t * (VD - VS), C0)) for t, u in zip(tg, wg))
    parts = [w @ (dN[g] * cum(dm) / r**2) for g in GR] + [w @ (dm * (vx(rhoD) - vx(rhoS)))]
    assert abs(sum(parts) - split(en[nm])[1]) < 1e-5
    print(f"{nm}: {fmt(parts, EV, 3)} | {sum(parts)*EV:+.3f} eV = {sum(parts):+.5f} Ha")
RL = [0.01, 0.1, 0.5, 1.0, 1.5, 2.0, 3.0]
at = lambda f: CubicSpline(x, f)(np.log(RL))
print(f"Delta N(r) in electrons at r = {RL} bohr")
print("s,p core: " + fmt(at(dN["1s-5s"] + dN["p"]), 1, 3))
print("d,f shells: " + fmt(at(dN["3d4d"] + dN["4f"] + dN["5d"]), 1, 3))
print("total: " + fmt(at(sum(dN.values())), 1, 3))

# large c: first-order formula, approach to the limit, small cross term
for nm, k in VAL.items():
    t = four(k, VB, CB)
    s = split([o[0] for o in t])
    first = -w @ ((t[0][0] - VS) * t[0][3]**2) / (4 * CB**2)
    assert abs(s[0] / first - 1) < 0.015 and abs(s[3]) < 0.02 * max(abs(s[0]), abs(s[1]))
    assert nm == "5d3/2" or abs(s[2]) < 0.03 * abs(split(en[nm])[2])
    print(f"10c0 {nm} (x100, Ha): first-order {100*first:+.5f} | dir ind tot cross {fmt(s,100,5)}")

# independent eigenvalues by shooting the radial Dirac equations
rV = CubicSpline(x, r * VD)
def mismatch(eps, k, c=C0):
    def f(s, y):
        b = np.exp(s)
        q = (eps * b - rV(s)) / c
        return [-k * y[0] + (2 * c * b + q) * y[1], k * y[1] - q * y[0]]
    kw = dict(method="DOP853", rtol=1e-9, atol=1e-12)
    o = solve_ivp(f, [np.log(1e-7), 0.4], [1, (gam(k) + k) * c / Z], **kw).y[:, -1]
    i = solve_ivp(f, [np.log(30), 0.4], [1, (k / 30 - np.sqrt(-2 * eps)) / (2 * c)], **kw).y[:, -1]
    return c * (o[0] * i[1] - o[1] * i[0]) / np.hypot(o[0], c * o[1]) / np.hypot(i[0], c * i[1])
for nm in ("6s", "5d5/2"):
    eb = en[nm][3]
    es = brentq(mismatch, eb - 0.01, eb + 0.01, args=(VAL[nm],), xtol=1e-8)
    assert abs(es - eb) < 2e-4
    print(f"shooting {nm}: {es:.6f} Ha, basis {eb:.6f} Ha")

# outside the core the Dirac 6s obeys the Schroedinger equation at the Dirac energy
rVS, eB = CubicSpline(x, r * VS), en["6s"][1]
m = (r > 1) & (r < 10)
sol = solve_ivp(lambda s, y: [np.exp(s) * y[1], 2 * (rVS(s) - eB * np.exp(s)) * y[0]],
                [np.log(30), 0.0], [1, -np.sqrt(-2 * eB)], t_eval=x[m][::-1],
                method="DOP853", rtol=1e-9, atol=1e-12).y[0][::-1]
dev = lambda P: abs(P - sol * (sol @ P) / (sol @ sol)).max() / abs(P).max()
dB, dA = dev(T4["6s"][1][1][m]), dev(T4["6s"][0][1][m])
assert dB < 3e-3 and dA > 10 * dB
print(f"outer 6s, 1-10 bohr, vs Schr eq at eps_B: rel dev Dirac P {dB:.1e}, Schr orbital {dA:.1e}")
print("6s decay k=sqrt(-2eps), A B C E (1/bohr): " + fmt(np.sqrt(-2 * en["6s"])))
print("ALL CHECKS PASSED")
```

Output:

```
c0 = 137.035999 au, Z = 79, Z/c0 = 0.57649, 2c0^2 = 37557.7 Ha
1 Ha = 27.211386 eV, 1 bohr = 0.529177 A
gamma, |k|-gamma: |k|=1: 0.8171, 0.1829; |k|=2: 1.9151, 0.0849; |k|=3: 2.9441, 0.0559
basis ratio 1.7, min exp 0.005, sizes s,p,d,f [55, 55, 38, 33]; grid 1200 pts, 1e-9..60 bohr
bare nucleus: max rel error levels 4.2e-07, 1/c^2 term 2.2e-07
bare 1s <r>: Dirac 0.016672, Schr 0.018987 bohr, ratio 0.8781
E_tot: Schr -17852.550, c0 -19029.271, 10c0 -17862.420 Ha; iterations 12,12,9
virial: -T = -17852.550 Ha (Schr); -2c^2 sum Q^2 = -19029.265 Ha (c0)
<r> Schr s n=1.. (bohr): 0.0192 0.0808 0.2039 0.4492 1.0267 3.4184
<r> Schr p n=2.. (bohr): 0.0682 0.1942 0.4532 1.1190
<r> Schr d n=3.. (bohr): 0.1696 0.4612 1.5913
<r> Schr f n=4.. (bohr): 0.4871
<r>D/<r>S s1/2 n=1..: 0.8799 0.8728 0.8996 0.9064 0.9029 0.8472
<r>D/<r>S p1/2 n=2..: 0.8501 0.8943 0.9036 0.8961
<r>D/<r>S p3/2 n=2..: 0.9754 0.9752 0.9793 0.9863
<r>D/<r>S d3/2 n=3..: 0.9724 0.9804 0.9943
<r>D/<r>S d5/2 n=3..: 1.0006 1.0049 1.0520
<r>D/<r>S f5/2 n=4..: 1.0174
<r>D/<r>S f7/2 n=4..: 1.0318
A=[S,V_S] B=[D,V_S] C=[S,V_D] E=[D,V_D] | direct B-A, indirect E-B, total, cross
eps Ha 6s: -0.12845 -0.21759 -0.10645 -0.18626 | -0.08914 +0.03134 -0.05781 +0.00934
eps Ha 5d3/2: -0.25834 -0.37261 -0.15791 -0.25085 | -0.11427 +0.12176 +0.00749 +0.02132
eps Ha 5d5/2: -0.25834 -0.30431 -0.15791 -0.19486 | -0.04596 +0.10944 +0.06348 +0.00901
eps Ha 5d avg: -0.25834 -0.33163 -0.15791 -0.21726 | -0.07328 +0.11437 +0.04108 +0.01393
eps eV 6s: -3.495 -5.921 -2.897 -5.068 | -2.426 +0.853 -1.573 +0.254
eps eV 5d3/2: -7.030 -10.139 -4.297 -6.826 | -3.109 +3.313 +0.204 +0.580
eps eV 5d5/2: -7.030 -8.281 -4.297 -5.302 | -1.251 +2.978 +1.727 +0.245
eps eV 5d avg: -7.030 -9.024 -4.297 -5.912 | -1.994 +3.112 +1.118 +0.379
<r> bohr 6s: +3.4184 +2.7743 +3.5732 +2.8960 | -0.6441 +0.1217 -0.5224 -0.0330
<r> bohr 5d3/2: +1.5913 +1.4569 +1.7516 +1.5823 | -0.1344 +0.1254 -0.0091 -0.0350
<r> bohr 5d5/2: +1.5913 +1.5304 +1.7516 +1.6741 | -0.0609 +0.1437 +0.0828 -0.0166
<r> bohr 5d avg: +1.5913 +1.5010 +1.7516 +1.6374 | -0.0903 +0.1364 +0.0460 -0.0239
<r> A 6s: +1.8089 +1.4681 +1.8908 +1.5325 | -0.3408 +0.0644 -0.2764 -0.0175
<r> A 5d3/2: +0.8421 +0.7710 +0.9269 +0.8373 | -0.0711 +0.0663 -0.0048 -0.0185
<r> A 5d5/2: +0.8421 +0.8098 +0.9269 +0.8859 | -0.0323 +0.0761 +0.0438 -0.0088
<r> A 5d avg: +0.8421 +0.7943 +0.9269 +0.8665 | -0.0478 +0.0722 +0.0244 -0.0127
<r> total change %: 6s -15.28, 5d3/2 -0.57, 5d5/2 +5.20, 5d avg +2.89
eps(6s)-eps(5d5/2): Schr 0.1299 Ha 3.535 eV; c0 0.0086 Ha 0.234 eV
direct integral; fraction of it and probability inside r = 0.01, 0.1, 0.5 bohr
6s: -0.08914 Ha (eps<V part +9.6e-08); frac +0.474 +0.975 +0.999; prob +0.00003 +0.00042 +0.00696
5d3/2: -0.11427 Ha (eps<V part +5.9e-09); frac +0.007 +0.898 +0.992; prob +0.00000 +0.00371 +0.04317
5d5/2: -0.04596 Ha (eps<V part +1.2e-07); frac +0.000 +0.449 +0.989; prob +0.00000 +0.00317 +0.04087
indirect by source (eV): 1s-5s p 3d4d 4f 5d 6s exchange | sum
6s: +0.367 +0.512 +0.044 -0.159 -0.618 +0.760 -0.053 | +0.853 eV = +0.03134 Ha
5d3/2: +1.828 +2.730 +0.237 -0.760 -2.187 +1.345 +0.119 | +3.313 eV = +0.12176 Ha
5d5/2: +1.629 +2.445 +0.212 -0.684 -2.055 +1.311 +0.120 | +2.978 eV = +0.10944 Ha
Delta N(r) in electrons at r = [0.01, 0.1, 0.5, 1.0, 1.5, 2.0, 3.0] bohr
s,p core: +0.213 +0.468 +0.568 +0.620 +0.262 +0.055 +0.001
d,f shells: +0.000 +0.118 -0.260 -0.180 -0.231 -0.212 -0.097
total: +0.213 +0.586 +0.309 +0.448 +0.055 -0.063 +0.073
10c0 6s (x100, Ha): first-order -0.06073 | dir ind tot cross -0.06093 +0.02270 -0.03824 +0.00007
10c0 5d3/2 (x100, Ha): first-order -0.10111 | dir ind tot cross -0.10123 +0.10935 +0.00812 +0.00020
10c0 5d5/2 (x100, Ha): first-order -0.04354 | dir ind tot cross -0.04356 +0.10924 +0.06568 +0.00009
shooting 6s: -0.186256 Ha, basis -0.186256 Ha
shooting 5d5/2: -0.194861 Ha, basis -0.194861 Ha
outer 6s, 1-10 bohr, vs Schr eq at eps_B: rel dev Dirac P 4.6e-05, Schr orbital 2.8e-01
6s decay k=sqrt(-2eps), A B C E (1/bohr): +0.5068 +0.6597 +0.4614 +0.6103
ALL CHECKS PASSED
```
